# Exchange in a detuned double dot and its failure near resonance

Take two electrons in a double quantum dot with repulsion $U=2000$ µeV and hopping $t=20$ µeV. At a detuning of 1800 µeV, the second-order exchange formula gives 4.21 µeV, and diagonalization of the same model gives 4.13 µeV. At a detuning of 1980 µeV the formula gives 40.2 µeV, while diagonalization gives 20.1 µeV. The ratio $t/U=0.01$ is the same in both cases, so it cannot be the quantity that decides whether the formula holds.

## Model and conventions

Each dot, L or R, has one orbital. The Hamiltonian is

$$H=tK+U(n_{L\uparrow}n_{L\downarrow}+n_{R\uparrow}n_{R\downarrow})+\frac{\delta}{2}(n_L-n_R),$$

$$K=\sum_\sigma\left(c^\dagger_{L\sigma}c_{R\sigma}+c^\dagger_{R\sigma}c_{L\sigma}\right),$$

with $t$ real and nonzero and $U>0$. The detuning $\delta$ is the full difference between the two dot levels. A constant repulsion between electrons on different dots has been subtracted from all energies, so $U$ is the on-dot repulsion minus the interdot repulsion. There is no magnetic field.

Write $(n_L,n_R)$ for the charge arrangement. Without hopping, the four spin states of (1,1) have energy $\delta/2-\delta/2=0$. The doubly occupied states

$$|D_L\rangle=c^\dagger_{L\uparrow}c^\dagger_{L\downarrow}|0\rangle,\qquad |D_R\rangle=c^\dagger_{R\uparrow}c^\dagger_{R\downarrow}|0\rangle$$

have energies $U+\delta$ and $U-\delta$. Exchanging the names of the dots reverses the sign of $\delta$ and changes nothing else, so I take $\delta\ge 0$. The distance to the nearer doubly occupied state is $g=U-\delta$.

The exchange energy is $J=E_T-E_S$, where $E_T$ is the triplet energy and $E_S$ the lowest singlet energy. Positive $J$ means that the singlet is lower.

## The theorem

**Theorem.** Let $0\le\delta<U$ and define

$$J_2=\frac{4t^2U}{U^2-\delta^2},\qquad \varepsilon=\frac{4t^2(U^2+\delta^2)}{(U^2-\delta^2)^2}.$$

(a) To second order in $t$, the Hamiltonian on the four (1,1) states is $H_{\rm eff}=J_2\left(\mathbf S_L\cdot\mathbf S_R-\tfrac14\right)$, with spins in units of $\hbar$.

(b) The exchange energy $J$ of the full model satisfies

$$0<\frac{J_2}{J}-1<\varepsilon\le\frac{4t^2}{g^2}.$$

Part (b) shows that the formula is accurate when $|t|$ is small compared with $g$. Smallness compared with $U$ alone is not enough, as the opening example shows. The proof needs two lemmas.

**Lemma 1.** The three triplets have energy 0. The (1,1) singlet couples to each of $|D_L\rangle$ and $|D_R\rangle$ with matrix element $\sqrt2\,t$.

*Proof.* Since $K|0\rangle=0$, $[K,c^\dagger_{L\sigma}]=c^\dagger_{R\sigma}$ and $[K,c^\dagger_{R\sigma}]=c^\dagger_{L\sigma}$, the action of $K$ on a two-electron state is to move each creation operator to the other dot in turn and add the results. For parallel spins,

$$K\,c^\dagger_{L\uparrow}c^\dagger_{R\uparrow}|0\rangle=\left(c^\dagger_{R\uparrow}c^\dagger_{R\uparrow}+c^\dagger_{L\uparrow}c^\dagger_{L\uparrow}\right)|0\rangle=0,$$

because the square of a creation operator vanishes. The same holds with both spins down. For antiparallel spins,

$$K\,c^\dagger_{L\uparrow}c^\dagger_{R\downarrow}|0\rangle=|D_R\rangle+|D_L\rangle,$$

$$K\,c^\dagger_{L\downarrow}c^\dagger_{R\uparrow}|0\rangle=\left(c^\dagger_{R\downarrow}c^\dagger_{R\uparrow}+c^\dagger_{L\downarrow}c^\dagger_{L\uparrow}\right)|0\rangle=-|D_R\rangle-|D_L\rangle.$$

The minus sign comes from restoring the order up, down. The unpolarized triplet $|T_0\rangle$ is the sum of the two starting states divided by $\sqrt2$, and $K$ gives zero on it. The singlet

$$|S\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{L\uparrow}c^\dagger_{R\downarrow}-c^\dagger_{L\downarrow}c^\dagger_{R\uparrow}\right)|0\rangle$$

gives $K|S\rangle=\sqrt2\,(|D_L\rangle+|D_R\rangle)$. $\square$

The factor $\sqrt2$ arises because two spin arrangements lead to the same final state and add. In the example the coupling is $\sqrt2\,t=28.3$ µeV.

**Lemma 2.** For every $\delta\ge0$, the exchange energy is the unique solution with $J>\max(0,\delta-U)$ of

$$J=\frac{2t^2}{J+U+\delta}+\frac{2t^2}{J+U-\delta}=\frac{4t^2(U+J)}{(U+J)^2-\delta^2}.\tag{1}$$

*Proof.* Insert $|\psi\rangle=a|S\rangle+b|D_L\rangle+c|D_R\rangle$ into $H|\psi\rangle=E|\psi\rangle$. By Lemma 1,

$$Ea=\sqrt2\,t(b+c),\quad (E-U-\delta)b=\sqrt2\,ta,\quad (E-U+\delta)c=\sqrt2\,ta.$$

The lowest eigenvalue lies below both 0 and $U-\delta$. Indeed, in the two-state space of $|S\rangle$ and $|D_R\rangle$, the nonzero coupling already puts one level below both diagonal energies, and by the variational principle the third state cannot raise the minimum. Hence neither bracket vanishes, and $b$ and $c$ can be expressed through $a$. If $a$ were zero, $b$ and $c$ would vanish too, so $a\neq0$ and may be divided out:

$$E=\frac{2t^2}{E-U-\delta}+\frac{2t^2}{E-U+\delta}.$$

Since $E_T=0$, we have $E=-J$. Multiplying by $-1$ gives the first form of (1), and a common denominator gives the second. In the stated range the right side falls with $J$ and the left side rises, so there is one solution. $\square$

**Proof of the theorem.** For (a), let $P$ project on the four (1,1) states and $Q$ on the two doubly occupied ones, and let $H_0$ be $H$ without hopping. Hopping always changes the charge arrangement, and one hop cannot turn $|D_L\rangle$ into $|D_R\rangle$, so $PKP=QKQ=0$. The $Q$ part of an eigenstate therefore obeys $(E-H_0)Q\psi=tQKP\psi$. For the (1,1) states $E$ is itself of order $t^2$, so to leading order it is dropped beside $H_0$. Then $Q\psi=-H_0^{-1}tQKP\psi$, and

$$H_{\rm eff}=-t^2\,PKQ\,H_0^{-1}\,QKP.$$

This gives zero on the triplets. On the singlet it gives

$$-\frac{2t^2}{U+\delta}-\frac{2t^2}{U-\delta}=-\frac{2t^2\,(U-\delta+U+\delta)}{U^2-\delta^2}=-J_2.$$

With one electron on each dot, $\mathbf S_L\cdot\mathbf S_R=\frac12\left(\mathbf S^2-\frac32\right)$, where $\mathbf S$ is the total spin. This is $-\frac34$ for the singlet and $\frac14$ for the triplets. Thus $\frac14-\mathbf S_L\cdot\mathbf S_R$ projects on the singlet, which proves (a).

For (b), subtract (1) from $J_2=2t^2/(U+\delta)+2t^2/(U-\delta)$. Since $1/x-1/(x+J)=J/[x(x+J)]$,

$$\frac{J_2-J}{J}=\frac{2t^2}{(U+\delta)(U+\delta+J)}+\frac{2t^2}{(U-\delta)(U-\delta+J)}.\tag{2}$$

Both terms are positive. Dropping $J$ from the denominators enlarges them, and the enlarged sum is

$$\frac{2t^2}{(U+\delta)^2}+\frac{2t^2}{(U-\delta)^2}=\frac{4t^2(U^2+\delta^2)}{(U^2-\delta^2)^2}=\varepsilon.$$

Each of its terms is at most $2t^2/g^2$, so $\varepsilon\le4t^2/g^2$. $\square$

**Remark (the operating point).** At $\delta=1800$ µeV, where $g=200$ µeV,

$$J_2=\frac{800}{3800}+\frac{800}{200}=0.21+4.00=4.21\ \text{µeV}.$$

The near doubly occupied state supplies 95% of the exchange. The model's own value is 4.13 µeV, or 1.00 GHz after division by Planck's constant. The excess of $J_2$ is 1.97% of the exact model value, below the bound $\varepsilon=2.01\%$.

**Remark (zero detuning).** At $\delta=0$, equation (1) becomes $J^2+UJ-4t^2=0$, with positive root

$$J=\frac{\sqrt{U^2+16t^2}-U}{2}=\frac{4t^2}{U}\left(1-\frac{4t^2}{U^2}+\dots\right).$$

Here $t/U$ does control the error, because $g=U$. The example gives 0.800 µeV with an excess of 0.04%.

**Remark (the next order).** As $t\to0$ at fixed $g$, $J$ may be dropped on the right of (2) to leading order. Hence $J_2/J=1+\varepsilon$ up to terms of order $t^4$, and $J\approx J_2(1-\varepsilon)$. At the operating point this gives 4.126 µeV, against 4.129 µeV. At $g=20$ µeV, however, $\varepsilon$ is about 2 and the corrected formula gives $-40.2$ µeV, which even has the wrong sign. Adding one more term does not repair an expansion whose parameter is no longer small.

## Near resonance

When $g$ is comparable with $t$, the states $|S\rangle$ and $|D_R\rangle$ must be treated together.

**Proposition.** For every $\delta\ge0$, with $g=U-\delta$ of either sign,

$$J_0<J<J_0+\frac{2t^2}{U+\delta},\qquad J_0=\sqrt{\frac{g^2}{4}+2t^2}-\frac g2.$$

*Proof.* $J_0$ is the root of $x(x+g)=2t^2$ with $x>\max(0,-g)$. The function $f(x)=x-2t^2/(x+g)$ increases in that range and vanishes at $J_0$. By (1), $f(J)=2t^2/(J+U+\delta)>0$, so $J>J_0$. Subtracting $J_0=2t^2/(J_0+g)$ from (1) gives

$$J-J_0=\frac{2t^2}{J+U+\delta}+\left[\frac{2t^2}{J+g}-\frac{2t^2}{J_0+g}\right].$$

The square bracket is negative because $J>J_0$, and the first term is less than $2t^2/(U+\delta)$. $\square$

This explains the opening numbers. At $g=t$,

$$J_0=\sqrt{\frac{t^2}{4}+2t^2}-\frac t2=\frac{3t}{2}-\frac t2=t,$$

whereas the near-state part of $J_2$ is $2t^2/g=2t$. The formula is therefore too large by a factor close to 2.

The distance for any other error follows in the same way. Keep only the near state, so that $J_2\approx2t^2/g$. Since $2t^2=J_0(J_0+g)$, the ratio is $J_2/J_0=1+J_0/g$. An excess of a fraction $\eta$ means $J_0=\eta g$, and then $\eta(1+\eta)g^2=2t^2$, or

$$g_\eta=|t|\sqrt{\frac{2}{\eta(1+\eta)}}.$$

For excesses of 1%, 10% and 100% this predicts gaps of 281, 85.3 and 20.0 µeV. Diagonalization of the full model gives 282, 85.2 and 19.95 µeV. An elimination error below 1% thus needs a gap of about $14|t|$, provided that $|t|\ll U$, so that the far state matters little.

The approach to resonance at fixed $U$ and $t$ is as follows, with energies in µeV:

| $g$ | $J_2$ | $J$ | $J_2/J$ |
|---:|---:|---:|---:|
| 400 | 2.22 | 2.21 | 1.005 |
| 200 | 4.21 | 4.13 | 1.020 |
| 100 | 8.21 | 7.64 | 1.074 |
| 40 | 20.2 | 14.8 | 1.365 |
| 20 | 40.2 | 20.1 | 1.997 |
| 4 | 200 | 26.5 | 7.57 |

**Remark (at resonance).** At $\delta=U$, $J_2$ diverges but $J$ does not. Multiplying (1) by $J$ gives

$$J^2=2t^2+\frac{2t^2J}{J+2U}\approx2t^2+\frac{t^2J}{U}$$

for $J\ll2U$. Put $J=\sqrt2|t|+x$ with small $x$. To first order, $2\sqrt2|t|x=\sqrt2|t|^3/U$, so $x=t^2/(2U)$ and

$$J\approx\sqrt2|t|+\frac{t^2}{2U}.$$

This gives 28.38 µeV, in agreement with diagonalization to the digits shown. The exchange is now linear in $|t|$, because the electron is shared between two degenerate charge states instead of visiting a distant one.

**Remark (past resonance).** For $\delta>U$, $J_2$ is negative. This does not mean that the triplet has become the ground state: Lemma 2 still gives $J>0$. At $\delta=2200$ µeV the lowest singlet, now mainly $|D_R\rangle$, lies 204 µeV below the triplets.

The negative $J_2$ describes another state. When $\delta-U\gg|t|$, elimination is again possible for the singlet that is mainly (1,1), but $|D_R\rangle$ is now below it and pushes it up. Its second-order energy is

$$\frac{2t^2}{\delta-U}-\frac{2t^2}{\delta+U}=-J_2.$$

The example gives $4.00-0.19=3.81$ µeV, and the middle singlet of the full model is at 3.74 µeV. The formula recovers its use as an energy of the (1,1) singlet, but no longer gives the separation of the triplet from the lowest singlet.

## Sensitivity to detuning

**Corollary.** If $P_{20}$ and $P_{02}$ are the probabilities of $|D_L\rangle$ and $|D_R\rangle$ in the lowest singlet, then $dJ/d\delta=P_{02}-P_{20}$.

*Proof.* For a normalized eigenstate, the derivative of $E=\langle\psi|H|\psi\rangle$ through $\psi$ is $E\,d\langle\psi|\psi\rangle/d\delta=0$. What remains is $dE/d\delta=\langle(n_L-n_R)/2\rangle=P_{20}-P_{02}$. The triplet energy is constant and $J=-E$. $\square$

The slope vanishes at $\delta=0$, where $J$ is an even function of detuning. It is 0.019 at the operating point and 0.498 at resonance. The latter is close to one half because the two near states are almost equally occupied. Detuning towards resonance strengthens exchange by admixing more of $|D_R\rangle$, and the resulting imbalance between $P_{02}$ and $P_{20}$ exposes it to detuning noise.

## The model beside a GaAs device

The parameters lie in the regime of a gate-defined GaAs double dot. They are rough values, with the hopping towards the strong side, and gates can change $t$ greatly. GaAs has no conduction-valley degeneracy, but a real dot breaks the assumption of one orbital. Let the doubly occupied triplet and the excited singlet lie $\Delta_T=500$ µeV and $\Delta_S=1000$ µeV above the lowest doubly occupied singlet, and let $t'=20$ µeV be the hopping into the excited orbital. Two different orbitals are now filled, so the coupling is $t'$ for both spin symmetries, without the factor $\sqrt2$. Lowering the triplet reduces $J$ and lowering the singlet raises it. At the operating point the second-order change is

$$-t'^2\left[\frac1{700}+\frac1{4300}-\frac1{1200}-\frac1{4800}\right]=-0.25\ \text{µeV},$$

with denominators in µeV. Diagonalization with one excited orbital per dot gives $-0.24$ µeV, or $-5.8\%$ of $J$. This is about three times the elimination error. The value $\Delta_T=500$ µeV is an assumption. An unscreened circular parabolic GaAs dot with orbital spacing 1000 µeV has $\Delta_T\approx310$ µeV, for which the same formula gives about $-0.47$ µeV. Its two-electron ground state has only 65% weight in the doubly filled lowest orbital, so the one-orbital couplings are themselves approximate. That calculation omits pair hopping between orbitals of one dot, which is not negligible. An element of 250 µeV, equal to the exchange integral used there, lowers the nearer doubly occupied singlet by $\sqrt{1000^2+250^2}-1000=31$ µeV. At unchanged $U$ and $\delta$ the gap shrinks accordingly, and the net change of $J$ becomes an increase of about 9%. If the detuning is reset so that the actual gap is again 200 µeV, the net change is a reduction of about 7%. A circular dot has a second excited orbital at the same energy. Including it with the same interaction elements changes the lowering to 54 µeV and the increase to about 25%, while the reduction at fixed actual gap stays near 7%. The estimate is therefore meaningful only when $g$ is read as the actual distance to that singlet. It also rests on the assumed $t'$: at the same actual gap, $t'=40$ µeV gives a reduction of 23%. The value of $t'$ in turn depends on how the orbitals are chosen. For two parabolic wells with $t\approx20$ µeV, harmonic orbitals give $t'\approx56$ µeV if all four are orthogonalized symmetrically, but 31 µeV if the two lowest are orthogonalized first. Localized combinations formed separately from the lowest pair of eigenstates and from the next pair give $t'=0$ at zero detuning, because the one-electron Hamiltonian does not connect different eigenstates. The detuning potential does connect them. A uniform tilt of 1800 µeV between the wells gives $t'$ of about 40 to 55 µeV and raises $t$ to about 24 µeV once the levels within each dot are rediagonalized. The interaction elements change with the orbitals too, so $t'$ alone does not fix the correction in a device.

**Remark (direct exchange).** Coulomb repulsion between the dots also has an exchange integral $X$, which raises the (1,1) singlet and lowers the triplets by $X$. For an estimate, take Gaussian orbitals $\phi\propto e^{-r^2/2a^2}$ at distance $d=160$ nm. An orbital spacing of 1000 µeV and an effective mass of 0.067 electron masses give $a=34$ nm, and the overlap is $s=e^{-d^2/4a^2}=0.0036$. Orthogonalized to first order in $s$, the orbitals have the product density $\phi_L\phi_R-\frac s2(\phi_L^2+\phi_R^2)$. Its Fourier transform is $s\,e^{-q^2a^2/4}\left[1-\cos(q_xd/2)\right]$. The transform of $1/r$ in the plane is $2\pi/q$, so

$$X=\frac{e^2s^2}{4\pi\epsilon_0\epsilon_r}\int_0^\infty dq\,e^{-q^2a^2/2}\left\langle\left[1-\cos\left(\tfrac12qd\cos\varphi\right)\right]^2\right\rangle_\varphi,$$

where the brackets average over the direction $\varphi$ of $\mathbf q$. With $\epsilon_r=12.9$ and no screening by gates, $2X=0.09$ µeV. This is 2% of $J$ at the operating point but 11% at zero detuning. These percentages do not describe one consistent device, because $t$ was not computed from these orbitals. Two parabolic wells that meet halfway give only $t=4.9$ µeV at this distance. To reach $t=20$ µeV they must be about 136 nm apart, and the same kind of integral then gives $2X\approx1.7$ µeV. That is about 40% of $J$ at the operating point and more than all of $J$ at zero detuning. The resulting negative $J$ is an artefact of keeping two orbitals, since two electrons without a magnetic field have a singlet ground state. With 8 or 14 orbitals along the axis of these wells, and the transverse motion frozen in its ground state, $J$ at zero detuning is about $+0.06$ µeV. To first order the orbitals give an unscreened $U$ of 3.4 meV at 160 nm and 3.3 meV at 136 nm, instead of 2 meV. Correlation within one dot lowers the on-dot part from 4.1 to 2.5 meV and so accounts for the difference. The result also depends on the orbital tails: with localized combinations of the two lowest states of the wells in place of Gaussians, $2X$ becomes about 0.8 µeV at 160 nm and 11 µeV at 136 nm. Direct exchange is thus not fixed by the present inputs, even in order of magnitude; it needs a calculation in which $t$, $U$ and $X$ come from the same potential, with screening and correlation included.

**Remark (fields, noise and temperature).** A nuclear field difference of 3 mT, with $|g_e|=0.44$ for the electron $g$ factor, corresponds to an energy $b=0.076$ µeV. With $|T_0\rangle$ defined along the axis of this difference, it couples $|S\rangle$ to $|T_0\rangle$ with strength $b/2$, so their splitting is approximately $\sqrt{J^2+b^2}$. At the operating point this adds only 0.0007 µeV. The mean nuclear field is a separate effect: without an applied field, a mean of 3 mT along the same axis shifts the other two triplets by 0.076 µeV in opposite directions. For the splitting of $|S\rangle$ and $|T_0\rangle$, detuning noise of 5 µeV rms matters more than the field difference: multiplied by the slope 0.019, it gives 0.09 µeV rms, or 2.3% of $J$.

At 100 mK, $k_BT=8.6$ µeV exceeds $J$. The three triplet states then hold 65% of the equilibrium population, although the singlet is the ground state. The exchange remains a well-defined level splitting, but cooling to this temperature does not by itself prepare the singlet.

With the assumed $t'=20$ µeV and $\Delta_T=500$ µeV, excited orbitals lower $J$ by about 6 to 7% at a fixed actual gap. This change depends strongly on $t'$ and $\Delta_T$, and direct exchange is not fixed even in order of magnitude. The 2% elimination error is therefore not the accuracy of the device prediction. The numerical output below gives more digits for the model with one orbital per dot.

## Table of computed values

```
U = 2000 ueV, t = 20 ueV, coupling sqrt(2)t = 28.284 ueV
Operating delta = 1800 ueV, gap U-delta = 200 ueV
J2 = 4.2105 ueV = 1.0181 GHz
J exact in model = 4.1294 ueV = 0.9985 GHz
J2 excess over exact = 1.965 %
epsilon = 0.02006, J2(1-epsilon) = 4.1261 ueV
Table, energies in ueV: delta, gap, J2, J2(1-epsilon), J exact, J2/J
     0   2000     0.8000       0.7997     0.7997    1.0004
  1600    400     2.2222       2.2110     2.2111    1.0050
  1800    200     4.2105       4.1261     4.1294    1.0197
  1900    100     8.2051       7.5483     7.6371    1.0744
  1960     40    20.2020      10.1000    14.7998    1.3650
  1980     20    40.2010     -40.2030    20.1335    1.9967
  1996      4   200.2002   -9809.8198    26.4615    7.5657
  2200   -200    -3.8095      -3.7332   203.9265   -0.0187
At delta=U: J exact = 28.3837 ueV, estimate = 28.3843 ueV
J2 too large by 1 %: gap = 282.16 ueV, estimate = 281.44 ueV
J2 too large by 10 %: gap = 85.21 ueV, estimate = 85.28 ueV
J2 too large by 100 %: gap = 19.95 ueV, estimate = 20.00 ueV
At delta=2200 ueV: middle singlet = 3.7360 ueV, -J2 = 3.8095 ueV
Slope dJ/ddelta: operating 0.01878, at delta=U 0.49821
Neglected effects (rough GaAs inputs):
Orbital spacing = 1000 ueV, U12 = 1750 ueV, K12 = 250 ueV
Doubly occupied triplet above singlet = 500 ueV
Excited singlet above lowest = 1000 ueV
Hopping to excited orbital = 20 ueV
Excited-orbital change of J at delta=0 ueV: -0.0530 ueV (-6.63 %)
  second-order estimate of that change = -0.0533 ueV
  direct exchange 2X relative to J = 11.05 %
Excited-orbital change of J at delta=1800 ueV: -0.2409 ueV (-5.83 %)
  second-order estimate of that change = -0.2478 ueV
  direct exchange 2X relative to J = 2.14 %
Mass ratio = 0.067, permittivity = 12.9, |g| = 0.44
Dot distance = 160 nm, orbital radius = 33.72 nm
Overlap = 0.00360, direct exchange 2X = 0.0883 ueV
Nuclear field difference = 3 mT, energy = 0.0764 ueV
Nuclear change of splitting at operating point = 0.000693 ueV
Detuning noise = 5 ueV rms, J noise = 0.0939 ueV rms
Temperature = 100 mK, kT = 8.617 ueV
Equilibrium triplet population at operating point = 0.650
```
